# Born Iteration for Full-Potential Multiple Scattering and Its Stable Green Function

Two algebraically equal formulas for the same single-site Green function were applied to a source in the $l=8$ channel, 0.006 bohr from a scattering centre. Measured against the largest value of a finite-difference solution, one had an error of about $10^5$, the other of $1.6\times10^{-6}$. At 1 bohr the two agreed. This note derives both formulas, explains the difference, and gives an iteration that yields the stable one.

## 1. Equations and spherical Green function

Rydberg units are used, so $H=-\nabla^2+V$. Inside a sphere of radius $S$, $V=V_0(r)+\Delta V(\mathbf r)$; outside, $V=0$. The potential is real and, unless stated otherwise, $E=k^2>0$. With real orthonormal harmonics $A_l$ (the label $l$ stands for the full angular index) and $\psi=\sum_l A_l(\hat r)\,\phi_l(r)/r$, projection on $A_l$ gives

$$\phi_l''=\Big[\frac{l(l+1)}{r^2}+V_0-E\Big]\phi_l+\sum_{l'}\Delta V_{ll'}\phi_{l'},\qquad \Delta V_{ll'}=\int A_l\,\Delta V A_{l'}\,d\Omega .$$

The matrix $\Delta V_{ll'}(r)$ is symmetric. It is set to zero for $r<r_{\min}$, a tiny radius, so that the solutions there are combinations of spherical ones.

For $\Delta V=0$, let $u_l$ be regular at the origin and let $w_l$ equal $r h_l(kr)$ for $r\ge S$, with $h_l=j_l+iy_l$ outgoing. Their Wronskian is constant because both obey the same equation without a first derivative. Scale $u_l$ so that $u_lw_l'-u_l'w_l=1$. Then

$$g_l(r,r')=u_l(r_<)\,w_l(r_>)$$

is continuous, and its derivative jumps by $u_lw_l'-u_l'w_l=1$ at $r=r'$. Since $E-H_0$ acts as $d^2/dr^2-[\dots]$, this means $(E-H_0)g=\delta(r-r')$.

The scale of $u_l$ outside follows from $j_ly_l'-j_l'y_l=1/x^2$ at $x=kr$. The Wronskian of $rj_l$ and $rh_l$ is $i\,r^2k/(kr)^2=i/k$, so $u_l$ needs the factor $k/i=-ik$:

$$u_l=-ik\,(rj_l-ik\,t^0_l\,rh_l),\qquad r\ge S,$$

where $t^0_l$ is the t-matrix of $V_0$.

## 2. Regular solutions: two iterations

Collect solutions as columns of a matrix, treat $u$ and $w$ as diagonal matrices, and write $\int$ for $\int_0^S dr'$. The Fredholm form is

$$\Phi=u+\int g\,\Delta V\,\Phi .$$

Applying $E-H_0$ gives $(E-H_0)\Phi=\Delta V\Phi$, as required. For $r\ge S$, $g=w(r)u(r')$; for $r<r_{\min}$, $g=u(r)w(r')$ wherever $\Delta V\neq0$. Hence

$$\Phi=u+wT,\quad T=\int u\Delta V\Phi\quad(r\ge S);\qquad \Phi=u\alpha,\quad \alpha=1+\int w\Delta V\Phi\quad(r<r_{\min}).$$

Dividing the outer form by $-ik$ and comparing it with $rj-ik\,rh\,t$ gives $-ikt=-ikt^0+T/(-ik)$. Therefore

$$t=t^0-T/k^2,\qquad \mathcal S=1-2ikt .$$

The second relation follows from $j=(h+h^*)/2$, which makes the outgoing part $\tfrac12 rh(1-2ikt)$.

For the Volterra form, write $\int_r^S=\int_0^S-\int_0^r$ in the part of $g$ with $r'>r$:

$$\Phi=u\alpha+\int_0^r[w(r)u(r')-u(r)w(r')]\Delta V\Phi\,dr' .$$

Multiplication from the right by $\alpha^{-1}$ shows that $\tilde\Phi=\Phi\alpha^{-1}$ obeys

$$\tilde\Phi=u+\int_0^r[w(r)u(r')-u(r)w(r')]\Delta V\tilde\Phi\,dr' .$$

Inserting $\Phi=\tilde\Phi\alpha$ into the definition of $\alpha$ gives $(1-\int w\Delta V\tilde\Phi)\alpha=1$, so

$$T=\Big(\int u\Delta V\tilde\Phi\Big)\Big(1-\int w\Delta V\tilde\Phi\Big)^{-1}.$$

The inverse exists for real $E>0$. If the matrix in the last bracket annihilated a vector $c$, then $\tilde\Phi c$ would be regular and purely outgoing. A real potential conserves flux, so its outgoing amplitudes would vanish, and with them the solution. At negative energy such a solution can exist: it is a bound state.

## 3. When a few iterations suffice

Let $K=g\Delta V$ denote the Fredholm integral operator. After $n$ iterations,

$$\Phi-\sum_{m=0}^nK^mu=K^{n+1}\Phi .$$

The series converges if the spectral radius $\rho$ of $K$ is below one, with asymptotic rate $\rho$. If $\rho>1$ it diverges for any starting function that has a component along a growing eigenvector.

The Volterra series has no such threshold. On $[r_{\min},S]$ its kernel, including $\Delta V$, has a finite norm bound $M$. If term $n$ is bounded by $M^n(r-r_{\min})^n/n!$ times the maximum of $u$, one more integration gives the same expression with $n+1$. The factorial wins for any finite $M$. This bound is crude and does not predict how many terms are needed.

Three features make $\rho$ small.

**The spherical potential is already in $g$.** In the example below, iterating $V_0$ on the free Green function in the $s$ channel would have spectral radius 5.3 and diverge.

**The centrifugal barrier weakens $g_l$.** Neglect $V_0$ and $E$. Then $u=r^{l+1}$ and $w=-r^{-l}/(2l+1)$ have unit Wronskian, and for $l>1$

$$\int_0^\infty|g_l|dr'=\frac{1}{2l+1}\Big[r^{-l}\frac{r^{l+2}}{l+2}+r^{l+1}\frac{r^{1-l}}{l-1}\Big]=\frac{r^2}{(l+2)(l-1)} .$$

Its value at $r=S$ is an upper bound on the strength of the channel in this approximation, because the actual integral ends at $S$.

**The perturbation vanishes inward.** A smooth component of angular order $\lambda$ behaves as $r^\lambda$ near the origin.

The condition can fail. An eigenfunction $K\phi=\mu\phi$ satisfies $(E-H_0-\Delta V/\mu)\phi=0$ and is outgoing. Thus $|\mu|\ge1$ means that a perturbation no stronger than $\Delta V$, possibly with a complex factor, supports a source-free outgoing state. A narrow resonance of $V_0$ close to $E$ is a warning, since $g$ is then large inside the sphere.

## 4. Irregular solutions and the instability

The obvious irregular solution is fixed outside, $\Psi=w$ for $r\ge S$, and integrated inward:

$$\Psi=w+\int_r^S[u(r)w(r')-w(r)u(r')]\Delta V\Psi\,dr' .$$

For $r<r_{\min}$ this becomes

$$\Psi=w\beta+u\gamma,\qquad \beta=1-\int u\Delta V\Psi,\qquad \gamma=\int w\Delta V\Psi .$$

The matrix $\beta$ is not diagonal. Column $L=0$, which would have a finite $w_0$ at the origin without coupling, acquires $w_8\propto r^{-8}$ in channel 8.

The Green function must contain no such off-diagonal singularity. To see how it disappears, write the coupled equation as $F''=UF$ with $U$ symmetric. Then

$$\frac{d}{dr}(\Psi^T\Phi'-\Psi'^T\Phi)=\Psi^TU\Phi-\Psi^TU\Phi=0 .$$

At $r\ge S$ the constant is $w(u'+w'T)-w'(u+wT)=wu'-w'u=-1$. At $r<r_{\min}$ the $\gamma$ terms cancel and it is $\beta^T(wu'-w'u)\alpha=-\beta^T\alpha$. Therefore

$$\beta^T\alpha=1,\qquad\text{and, for square matrices,}\qquad \alpha\beta^T=1 .$$

The Green function is

$$G(r,r')=\Phi(r)\Psi^T(r')\ (r<r'),\qquad G(r,r')=\Psi(r)\Phi^T(r')\ (r>r') .$$

This requires $\Phi\Psi^T=\Psi\Phi^T$ and $\Psi'\Phi^T-\Phi'\Psi^T=1$ at equal radii. The same conservation law gives $\Phi^T\Phi'-\Phi'^T\Phi=0$ (evaluate at the origin) and $\Psi^T\Psi'-\Psi'^T\Psi=0$ (evaluate at $S$). With

$$M=\begin{pmatrix}\Phi&\Psi\\ \Phi'&\Psi'\end{pmatrix},\qquad J=\begin{pmatrix}0&1\\-1&0\end{pmatrix},$$

the three constants say $M^TJM=J$. Hence $M^{-1}=-JM^TJ$, and $MM^{-1}=1$ gives $MJM^T=J$. The upper-left and lower-left blocks of this equation are the two required relations.

Now take $r<r'<r_{\min}$:

$$\Phi(r)\Psi^T(r')=u(r)\,\alpha\beta^T\,w(r')+u(r)\,\alpha\gamma^T\,u(r') .$$

If rounding or truncation leaves $\alpha\beta^T=1+\epsilon$, the error is $u_l(r)\,\epsilon_{ll'}\,w_{l'}(r')\propto r^{l+1}r'^{-l'}$. For $l=0$, $l'=8$ and $r\sim r'$, its ratio to the true diagonal element $g_8\propto r'$ grows as $r'^{-8}$. The physics is regular; the chosen pair of solutions stores it as a difference of huge numbers.

## 5. The stable pair

Impose the singular part at the origin instead:

$$\chi=w+\int g\,\Delta V\,\chi .$$

For $r<r_{\min}$, $\chi=w+u\int w\Delta V\chi$, so the coefficient of $w$ is the unit matrix. For $r\ge S$, $\chi=w(1+\int u\Delta V\chi)$ is purely outgoing. Set $B=1+\int u\Delta V\chi$. Splitting the integral in $g$ at $r$ gives

$$\chi=wB+\int_r^S[u(r)w(r')-w(r)u(r')]\Delta V\chi\,dr' ,$$

which is the equation for $\Psi$ multiplied from the right by $B$. Thus $\chi=\Psi B$, and comparison of the $w$ terms at the origin gives $\beta B=1$. Consequently

$$\tilde\Phi\chi^T=\Phi\alpha^{-1}(\beta^{-1})^T\Psi^T=\Phi(\beta^T\alpha)^{-1}\Psi^T=\Phi\Psi^T .$$

The Green function is unchanged, but the identity is now built in analytically. Forming $\chi$ numerically as $\Psi\beta^{-1}$ would bring the cancellation back; $\chi$ must be computed from its own equation.

This requires $\Delta V$ to have the correct inner behaviour. In column $L$, a component $\lambda$ drives channel $l'$ through $\int_0^r u_{l'}r'^\lambda r'^{-L}dr'$, whose integrand behaves as $r'^{\,l'+1+\lambda-L}$. Angular selection demands $\lambda\ge|L-l'|$, so the integral converges. If numerical noise leaves a constant in place of $r^\lambda$, it diverges for $L\ge l'+2$ as $r_{\min}\to0$. Each component should therefore be fitted to $r^\lambda$ near the origin or cut off there.

## 6. Algorithm and cost

```
solve u_l outward and w_l inward; scale u_l to unit Wronskian
F = u; PhiV = u
repeat until F is negligible:
    Q = dV F
    F = w * left(u Q) - u * left(w Q)
    PhiV = PhiV + F
F = w; chi = w
repeat until F is negligible in every column:
    Q = dV F
    F = w * left(u Q) + u * right(w Q)
    chi = chi + F
    if F keeps growing: stop, solve (1 - K) chi = w directly
T = int(u dV PhiV) * inverse(1 - int(w dV PhiV))
t = t0 - T / k^2
G(r,r') = PhiV(r) chi(r')^T for r < r', transposed roles otherwise
```

Here `left` is $\int_0^r$ and `right` is $\int_r^S$. In the loop for $\chi$, compare each column of `F` with the same column of `chi`. The high-$l$ columns are so large near the origin that a test on the largest element of the whole matrix can stop the loop before the low-$l$ columns have converged. Accumulate `right` from the outside. Computing it as the total minus `left` subtracts nearly equal numbers when the integrand is concentrated at small radii. When solving the radial equations, integrate the slowly varying $u_l/r^{l+1}$ and $r^lw_l$ rather than the steep functions themselves, whose size spans many orders of magnitude.

With $N$ radial points, $n$ channels and $p$ points per integration panel, one iteration costs $O(Nn^3)$ for a dense angular coupling and $O(Npn^2)$ for panelwise cumulative integrals. A direct dense solution of $(1-K)\chi=w$ costs $O(N^3n^3)$. It remains available when $\rho\ge1$: at real $E>0$, eigenvalue 1 of $K$ is excluded by the flux argument of Section 2.

## 7. Worked example

The model has $V_0=-20\,e^{-r/0.5}/r$ Ry with $r$ in bohr, $S=3$ bohr, $r_{\min}=0.003$ bohr and $E=0.5$ Ry, so $k=0.707$ bohr$^{-1}$. The perturbation is $1\,\text{Ry}\,(r/S)^4A_4$, where $A_4$ is the normalized cubic harmonic. For a unit vector, $A_4=\sqrt{525/(64\pi)}\,(x^4+y^4+z^4-3/5)$, so the largest value at $r=S$, reached on a cube axis, is $0.4\times1.616=0.65$ Ry; the angular grid, which misses the axes, samples at most 0.63 Ry. The fully symmetric cubic channels $l=0,4,6,8$ are kept; this cutoff is part of the model.

The largest values of $\int|g_l|dr'$ are 1.96, 0.25, 0.13 and 0.08 bohr² for $l=0,4,6,8$. For $l=4$ the barrier estimate is $9/(6\times3)=0.5$ bohr², so the actual value lies below it. The $s$ channel couples directly only to $l=4$, with angular factor 0.282. For this off-diagonal coupling alone, replacing the radial profile by its maximum bounds the spectral radius by

$$0.282\sqrt{1.96\times0.25}\approx0.20 .$$

Diagonalization with all channels gives $\rho=0.087$ for the $r^4$ profile and 0.168 for a flat one (both on a mesh that sets $\Delta V=0$ below 0.3 bohr), which shows the effect of the inward decay. The observed decay of the Born terms also gives 0.087.

The largest absolute error of any S-matrix element falls as follows:

| Iterations | Fredholm | Volterra |
|---|---|---|
| 0 | $1.1\times10^{-2}$ | $1.0\times10^{-2}$ |
| 1 | $2.1\times10^{-4}$ | $3.2\times10^{-5}$ |
| 2 | $7.0\times10^{-5}$ | $3.8\times10^{-7}$ |
| 3 | $2.6\times10^{-6}$ | $7.8\times10^{-10}$ |

The Fredholm error falls unevenly. From iteration 1 to 3 the mean factor per step is $\sqrt{2.6\times10^{-6}/2.05\times10^{-4}}=0.11$, near $\rho$. A coupling that only links two channels, like the $s$–$l=4$ term alone, has eigenvalues in pairs $\pm\mu$ (reversing the sign of one channel reverses the sign of $K$), and with all channels the two leading eigenvalues, $-0.075-0.044i$ and $0.055+0.044i$, are still nearly paired. That this pairing causes the alternation is plausible but not shown here.

The probability of scattering from $s$ to $l=4$ is $7.29\times10^{-5}$ without iteration and $7.04\times10^{-5}$ at convergence, so the starting value is 3.5% too high.

When $\Delta V$ is multiplied by $1.5/0.08688=17.3$, the Fredholm terms grow by $3.8\times10^4$ between iterations 5 and 30, comparable with $1.5^{25}=2.5\times10^4$. The Volterra series still converges.

Near the origin, channel 8 of column 0 follows $r^{-8}$ in $\Psi$ and $r^9$ in $\chi$. At 0.003 bohr the magnitudes are $5\times10^{19}$ and $2\times10^{-29}$ bohr. For sources in $l=8$, the errors relative to the largest reference value are:

| Source radius (bohr) | $\Phi\Psi^T$ | $\tilde\Phi\chi^T$ |
|---|---|---|
| 1 | $1.6\times10^{-6}$ | $1.6\times10^{-6}$ |
| 0.1 | $1.5\times10^{-5}$ | $1.6\times10^{-6}$ |
| 0.02 | $5.5$ | $1.6\times10^{-6}$ |
| 0.006 | $1.1\times10^5$ | $1.6\times10^{-6}$ |

Between 0.1 and 0.02 bohr the unstable error grows by $3.7\times10^5$; the predicted $r'^{-8}$ law gives $5^8=3.9\times10^5$. Between 0.02 and 0.006 bohr it grows by $1.9\times10^4$, against a predicted $1.5\times10^4$. The law was derived for $r'<r_{\min}$, with $u_0\propto r$ and a fixed $\epsilon$. These sources lie above $r_{\min}$, and at 0.1 bohr $u_0\propto r(1-10r+\dots)$ is far from linear, so only the agreement in order of magnitude is meaningful, not the closeness of the first pair. The largest element of $\beta^T\alpha-1$ is only $6\times10^{-14}$, so the solutions are not poor. The quantity that enters the error is a different and much smaller one, the element $\epsilon_{08}$ of $\alpha\beta^T-1$. It is multiplied by $|u_0/u_8|$, about $8\times10^{22}$ at 0.02 bohr, so a defect of order $10^{-22}$ is enough to produce the error seen there. The failure comes from this magnification. The size of the unstable error therefore depends on the radial mesh: on a coarser mesh of 336 points, where the largest element of $\beta^T\alpha-1$ is $10^{-11}$ and $\epsilon_{08}$ is $6\times10^{-19}$, the errors of $\Phi\Psi^T$ at 0.1, 0.02 and 0.006 bohr are about $10^4$ times larger, while those of $\tilde\Phi\chi^T$ do not change. The constant $1.6\times10^{-6}$ is the discretization error of the finite-difference reference: it becomes $6.3\times10^{-6}$ when the step is doubled and $3.9\times10^{-7}$ when it is halved, as expected of a second-order scheme.

The numerical check also compares the Born solution with direct integration of the coupled equations and verifies that the S-matrix is unitary and symmetric.

## Numbers as computed

```
Z = 10, screening length = 0.5 bohr, S = 3.0 bohr, r_min = 0.003 bohr
E = 0.5 Ry, k = 0.70711 1/bohr, non-spherical strength = 1.0 Ry
largest |dV| on the sphere r = S, along a cube axis or diagonal: 0.628 Ry (sampled)
angular coupling matrix, rows and columns l = 0,4,6,8:
    0.00000   0.28209   0.00000   0.00000
    0.28209   0.16272   0.20118   0.19239
    0.00000   0.20118  -0.14517   0.09464
    0.00000   0.19239   0.09464   0.14654
radial mesh points: 448; Wronskian drift: 1.8e-13
l, largest int|g_l|dr' (bohr^2), barrier estimate (bohr^2):
  0  1.9574  none
  4  0.2500  0.5000
  6  0.1272  0.2250
  8  0.0791  0.1286
spectral radius of g dV: 0.08688; from decay of Born terms: 0.08690
spectral radius with flat profile instead of r^4: 0.1683
spectral radius, V0 on free g, s channel: 5.315
iterations, S-matrix error Fredholm, Volterra, |S_40|^2 (Fredholm):
  0  1.13e-02  1.02e-02  0.00007285
  1  2.05e-04  3.18e-05  0.00007004
  2  7.03e-05  3.76e-07  0.00007039
  3  2.60e-06  7.79e-10  0.00007037
  4  4.47e-07  1.28e-11  0.00007037
  5  2.46e-08  5.64e-14  0.00007037
  6  2.95e-09  1.11e-16  0.00007037
converged |S_00|^2 = 0.99992963, |S_40|^2 = 0.00007037
unitarity error: 6.7e-16; error against coupled ODE: 2.1e-14
defect of beta^T alpha = 1: 5.8e-14
enlarged dV, factor 17.27: Fredholm term 30 / term 5 = 3.77e+04
enlarged dV: Volterra term 30 / solution = 2.1e-53
power of r near origin, channel 8 of column 0: Psi -7.995, chi 8.996
|Psi_80| at r = 0.00300 bohr: 4.82e+19 bohr; |chi_80|: 1.67e-29 bohr
s source at 1 bohr, worst channel error of stable G: 6.4e-06
source radius (bohr), relative error of Phi Psi^T, of PhiV chi^T (l=8 source):
  1.000  1.56e-06  1.56e-06
  0.100  1.49e-05  1.57e-06
  0.020  5.54e+00  1.55e-06
  0.006  1.05e+05  1.57e-06
```
